**Fermi contact term, hydrogen 1s hyperfine splitting and the Zemach correction**

The field of a current dipole $\mathbf m$ contains the term $(2\mu_0/3)\,\mathbf m\,\delta^3(\mathbf r)$, which splits the hydrogen 1s level by $\Delta E=(2\mu_0/3)g_e\mu_Bg_p\mu_N/(\pi a^3)$, with $a=a_0m_e/m_r$ the Bohr radius of the reduced mass $m_r$; a finite nucleus multiplies this by $1-2r_Z/a+\frac43(r_E/a)^2\ln(r_E/a)+\dots$. Here $r_Z$ is the mean of $|\mathbf r-\mathbf s|$ over the charge density $\rho_E$ and the magnetisation density $\rho_M$, and $r_E$ is the rms charge radius. The program asserts the field formula and Ampère's law from a symbolic curl, the distribution identity for $\partial_i\partial_j(1/r)$, the ball integrals $+2/3$ for a tilted current loop and $-1/3$ for a pole pair, the 1s average of the field, and the spin eigenvalues. It asserts that $r_Z$ agrees in real space and momentum space and with the closed form for equal exponentials, and that shooting solutions of the Schrödinger equation reproduce the energy shift, the inner wave function, the slope $-2r_Z/a$ and, within 10 percent, the coefficient $4/3$. A Dirac solution divided by the Breit factor is asserted to match $-2r_Z/a$ within 0.5 percent of it. The output gives 1420.49 MHz, changes of $-1.16\times10^{-3}$ for $g_e=2$ and $+1.63\times10^{-3}$ for $a=a_0$, and, for a model proton with equal exponential densities, $r_Z=1.06$ fm and a shift of $-4.0\times10^{-5}$, or $-57$ kHz.

## Program and output

```python
# Hydrogen 1s hyperfine splitting: Fermi contact term and Zemach correction.
# Tested: B = (mu0/4pi) PV[3n(n.m)-m]/r^3 + (2 mu0/3) m delta^3(r);
#   dE = (2 mu0/3) g_e muB g_p muN /(pi a^3),  a = a0 m_e/m_r (Z = 1);
#   finite size: dE -> dE (1 - 2 rZ/a), rZ = int int rhoE(r) rhoM(s)|r-s|,
#   remainder (4/3)(rE/a)^2 ln(rE/a) + O(rE^2/a^2).
# rhoE, rhoM: unit-normalised charge and magnetisation densities, rE: rms charge
# radius, F(r): enclosed fraction, w = dF/dr, G(q): form factor.
# Field tests use mu0/4pi = 1; radial solver uses hbar = m_r = a = 1.
import math
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammainc
pi = math.pi

# ---- spherical quadrature grids
ct, wt = np.polynomial.legendre.leggauss(32)
ph = 2*pi*np.arange(64)/64
st = np.sqrt(1 - ct**2)
nv = np.stack([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(),
               np.repeat(ct, 64)], axis=1)
wa = np.repeat(wt, 64)*2*pi/64
def radial(n, rmax):
    u, w = np.polynomial.legendre.leggauss(n)
    return 0.5*rmax*(u + 1), 0.5*rmax*w

# ---- field of a smeared moment: curl A against the derived form, and Ampere's law
x, y, z = sp.symbols('x y z', real=True)
X = sp.Matrix([x, y, z]); r = sp.sqrt(x*x + y*y + z*z); L = 5
m = sp.Matrix([sp.Rational(3, 10), sp.Rational(-1, 2), sp.Rational(4, 5)])
def curl(v):
    return sp.Matrix([v[2].diff(y) - v[1].diff(z), v[0].diff(z) - v[2].diff(x),
                      v[1].diff(x) - v[0].diff(y)])
rho = L**3/(8*sp.pi)*sp.exp(-L*r)
F = 1 - sp.exp(-L*r)*(1 + L*r + (L*r)**2/2)
B = curl(F/r**3*m.cross(X))
Bform = 8*sp.pi/3*rho*m + (3*X*X.dot(m)/r**2 - m)*(F/r**3 - 4*sp.pi*rho/3)
fB = sp.lambdify((x, y, z), list(B), 'numpy')
fBform = sp.lambdify((x, y, z), list(Bform), 'numpy')
fcurlB = sp.lambdify((x, y, z), list(curl(B)), 'numpy')
fJ = sp.lambdify((x, y, z), list(4*sp.pi*curl(rho*m)), 'numpy')
pts = np.random.default_rng(1).uniform(-0.8, 0.8, (3, 20))
assert np.allclose(fB(*pts), fBform(*pts), rtol=1e-8, atol=1e-9)
assert np.allclose(fcurlB(*pts), fJ(*pts), rtol=1e-7, atol=1e-8)
mv = np.array([0.3, -0.5, 0.8])
rr, wr = radial(120, 25.0)
P = rr[:, None, None]*nv[None]
Bg = np.array(fB(P[..., 0], P[..., 1], P[..., 2]))
Bavg = np.einsum('ira,r,a->i', Bg, wr*rr**2*np.exp(-2*rr)/pi, wa)
assert np.allclose(Bavg, 8*pi/3*mv*(L/(L + 2))**3/pi, atol=1e-9)

# ---- distribution identity for d_i d_j (1/r) on an off-centre Gaussian
cen = np.array([0.3, -0.2, 0.5]); I3 = np.eye(3)
rr, wr = radial(80, 8.0)
d = rr[:, None, None]*nv[None] - cen
f = np.exp(-(d**2).sum(-1))
W = (wr*rr)[:, None]*wa[None]*f
lhs = 4*np.einsum('ra,rai,raj->ij', W, d, d) - 2*I3*W.sum()
fa = ((wr/rr)[:, None]*f).sum(0)*wa
pv = 3*np.einsum('a,ai,aj->ij', fa, nv, nv) - I3*fa.sum()
f0 = math.exp(-cen @ cen)
assert np.allclose(lhs, pv - 4*pi/3*f0*I3, atol=1e-8)
print(f"delta weight in d_z d_z(1/r), units of 4pi: {(lhs-pv)[2,2]/f0/(4*pi):.8f}")

# ---- ball integral of the field: current loop versus two poles
c0 = np.array([0.2, -0.1, 0.15]); b = 0.3
e1 = np.array([1.0, 0, 0]); e2 = np.array([0, 0.6, 0.8])
xl = c0 + b*(np.outer(np.cos(ph), e1) + np.outer(np.sin(ph), e2))
dl = b*(np.outer(-np.sin(ph), e1) + np.outer(np.cos(ph), e2))*2*pi/64
A = (1/np.linalg.norm(nv[:, None] - xl[None], axis=2)) @ dl
ball = wa @ np.cross(nv, A); mloop = pi*b*b*np.cross(e1, e2)
assert np.allclose(ball, 8*pi/3*mloop, atol=1e-10)
xp, xm = c0 + b*e2, c0 - b*e1
pot = 1/np.linalg.norm(nv - xp, axis=1) - 1/np.linalg.norm(nv - xm, axis=1)
ballp = -(wa*pot) @ nv; pd = xp - xm
assert np.allclose(ballp, -4*pi/3*pd, atol=1e-10)
print(f"ball integral of B, current loop, units mu0*m: {ball@mloop/(mloop@mloop)/(4*pi):.8f}")
print(f"ball integral, two-pole dipole, same units: {ballp@pd/(pd@pd)/(4*pi):.8f}")

# ---- nuclear densities
class Expo:
    def __init__(s, rms): s.rms = rms; s.L = math.sqrt(12)/rms
    def w(s, r): return 0.5*s.L**3*r*r*math.exp(-s.L*r)
    def F(s, r): return gammainc(3, s.L*r)
    def G(s, q): return (1 + (q/s.L)**2)**-2
    def V(s, r):
        u = s.L*r
        return (math.expm1(-u) + 0.5*u*math.exp(-u))/r
class Gauss:
    def __init__(s, rms): s.rms = rms; s.s2 = rms*rms/3
    def w(s, r): return 4*pi*r*r*(2*pi*s.s2)**-1.5*math.exp(-r*r/(2*s.s2))
    def F(s, r): return gammainc(1.5, r*r/(2*s.s2))
    def G(s, q): return math.exp(-q*q*s.s2/2)
def kern(r, s): return max(r, s) + min(r, s)**2/(3*max(r, s))
for a_, b_ in [(0.4, 1.1), (2.0, 0.7)]:
    direct = 0.5*quad(lambda u: math.sqrt(a_*a_ + b_*b_ - 2*a_*b_*u), -1, 1)[0]
    assert abs(direct - kern(a_, b_)) < 1e-10
def U(E, r):
    g = lambda s: E.w(s)*kern(r, s)
    return quad(g, 0, r)[0] + quad(g, r, r + 15*E.rms)[0]
def rz_real(E, M): return quad(lambda r: M.w(r)*U(E, r), 0, 15*M.rms, limit=200)[0]
def rz_mom(E, M):
    g = lambda q: (1 - E.G(q)*M.G(q))/q**2
    return 4/pi*(quad(g, 0, 50, limit=200)[0] + quad(g, 50, np.inf)[0])
E1, M1 = Expo(1.0), Gauss(1.5)
assert abs(quad(lambda s: s*s*E1.w(s), 0, 20)[0] - 1) < 1e-8
assert abs(U(E1, 8.0) - (8 + 1/24)) < 1e-7
kz = rz_real(E1, M1); kzE = rz_real(E1, E1)
assert abs(kz - rz_mom(E1, M1)) < 1e-6 and abs(kzE - rz_mom(E1, E1)) < 1e-6
assert abs(kzE - 35/(8*math.sqrt(12))) < 1e-6
kM = quad(lambda s: s*M1.w(s), 0, 20)[0]

# ---- 1s solver: al = 0 Schroedinger (p = g'), al = alpha Dirac (p = 2 f/alpha)
def solve(E, M, al):
    r0 = 1e-5/E.L
    def run(en, dense=False):
        def rhs(t, s):
            q = math.exp(t); k = en - E.V(q); g, p = s[0], s[1]
            return [q*(1 + 0.5*al*al*k)*p, -2*p - 2*q*k*g,
                    q**3*(g*g + 0.25*al*al*p*p), q*g*g*M.w(q), -2*q*g*p*M.F(q)]
        y0 = [1.0, -2/3*(en - E.V(r0))*r0, 0.0, 0.0, 0.0]
        return solve_ivp(rhs, (math.log(r0), math.log(15.0)), y0, method='DOP853',
                         rtol=1e-12, atol=1e-14, max_step=0.5, dense_output=dense)
    en = brentq(lambda e: run(e).y[0, -1], -0.501, -0.49, xtol=1e-13)
    o = run(en, True); N = o.y[2, -1]
    psi = lambda q: o.sol(math.log(q))[0]/(2*math.sqrt(N))
    return en, o.y[3, -1]/(4*N), o.y[4, -1]/(4*N), psi

print(f"model (exp rhoE, Gauss rhoM, rM=1.5 rE): rZ/rE = {kz:.6f}, <r>_M/rE = {kM:.6f}")
res = {}
for rE in (8e-3, 2e-3, 5e-4):
    en, ratio, ratio2, psi = solve(Expo(rE), Gauss(1.5*rE), 0.0)
    assert abs(ratio - ratio2) < 1e-9
    assert abs((en + 0.5)/(2/3*rE**2) - 1) < 0.05
    res[rE] = (ratio - 1 + 2*kz*rE)/rE**2
    assert abs(res[rE]) < 3*math.log(1/rE)
    print(f"rE/a = {rE:.1e}: shift = {ratio-1:.6e}, -2rZ/a = {-2*kz*rE:.6e}, "
          f"quotient = {(ratio-1)/(-2*kz*rE):.5f}")
assert abs((ratio - 1)/(-2*kz*rE) - 1) < 5e-3
assert abs((ratio - 1)/(-2*kM*rE) - 1) > 0.1      # magnetisation size alone fails
for u in (0.05, 1.0, 3.0):                        # inner wave function 1 - U(r)/a
    assert abs((1 - psi(u*rE))/(rE*U(E1, u)) - 1) < 0.02
assert (1 - psi(0.05*rE)) > 10*0.05*rE            # point-nucleus cusp fails inside
logc = (res[2e-3] - res[5e-4])/math.log(4)
assert abs(logc/(4/3) - 1) < 0.1                  # next order ~ (rE/a) ln, a few %
print(f"coefficient of (rE/a)^2 ln(rE/a), numerical: {logc:.3f}")

# ---- hydrogen
pc = lambda k: sc.physical_constants[k][0]
ge, gp = abs(pc('electron g factor')), pc('proton g factor')
muB, muN, a0 = pc('Bohr magneton'), pc('nuclear magneton'), pc('Bohr radius')
mr = sc.m_p/(sc.m_p + sc.m_e); a = a0/mr; psi2 = 1/(pi*a**3); al = sc.alpha
s = [np.array(k, complex)/2 for k in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
H = -2*sc.mu_0/3*psi2*sum(np.kron(-ge*muB*k, gp*muN*k) for k in s)/sc.h/1e6
ev = np.linalg.eigvalsh(H); nu = ev[1] - ev[0]
assert np.allclose(ev, nu*np.array([-0.75, 0.25, 0.25, 0.25]), rtol=1e-12)
nu2 = 8/3*al**2*sc.c*sc.Rydberg*ge/2*gp*sc.m_e/sc.m_p*mr**3/1e6
assert abs(nu/nu2 - 1) < 1e-8
nominal = 1420.0                                  # figure naming the line, MHz
assert abs(nu/nominal - 1) < 1e-3
assert mr**-3 - 1 > 1e-3 and 1 - 2/ge > 1e-3
rp = pc('proton rms charge radius'); Ep = Expo(rp/a)
Lam = math.sqrt(12)/rp; rZ = 35/(8*Lam); dZ = -2*rZ/a
dS = solve(Ep, Ep, 0.0)[1] - 1
gam = math.sqrt(1 - al*al); breit = 1/(gam*(2*gam - 1))
dD = solve(Ep, Ep, al)[2]/breit - 1
assert abs(dS/dZ - 1) < 2e-3
assert abs(dD/dZ - 1) < 5e-3                      # alpha^2 ln(a/rE) ~ 1e-3 expected
V0 = al*sc.hbar*sc.c*Lam/2/sc.e/1e6; mc2 = sc.m_e*sc.c**2/sc.e/1e6
assert abs(-Ep.V(1e-7/Ep.L)/(Ep.L/2) - 1) < 1e-6 and V0 > mc2
for lab, v in [
    ("mu0 [N/A^2]", f"{sc.mu_0:.8e}"), ("h [J s]", f"{sc.h:.8e}"),
    ("muB [J/T]", f"{muB:.8e}"), ("muN [J/T]", f"{muN:.8e}"),
    ("g_e", f"{ge:.8f}"), ("g_p", f"{gp:.8f}"), ("alpha", f"{al:.8e}"),
    ("m_e/m_p", f"{sc.m_e/sc.m_p:.8e}"), ("m_r/m_e", f"{mr:.8f}"),
    ("(m_r/m_e)^3", f"{mr**3:.8f}"), ("c R_inf [Hz]", f"{sc.c*sc.Rydberg:.8e}"),
    ("a0 [m]", f"{a0:.8e}"), ("a [m]", f"{a:.8e}"), ("|psi(0)|^2 [m^-3]", f"{psi2:.7e}"),
    ("contact field (2mu0/3)(g_p muN/2)|psi(0)|^2 [T]", f"{sc.mu_0/3*gp*muN*psi2:.6f}"),
    ("level F=0 [MHz]", f"{ev[0]:.4f}"), ("level F=1 [MHz]", f"{ev[1]:.4f}"),
    ("splitting dE [J]", f"{nu*1e6*sc.h:.6e}"), ("splitting nu [MHz]", f"{nu:.4f}"),
    ("splitting [micro-eV]", f"{nu*1e12*sc.h/sc.e:.5f}"),
    ("wavelength [cm]", f"{sc.c/nu/1e4:.4f}"),
    ("nu/(1420 MHz) - 1", f"{nu/nominal-1:.2e}"),
    ("nu with g_e = 2 [MHz]", f"{nu*2/ge:.4f}"), ("  relative change", f"{2/ge-1:.3e}"),
    ("nu with a = a0 [MHz]", f"{nu/mr**3:.4f}"), ("  relative change", f"{mr**-3-1:.3e}"),
    ("proton rms charge radius [fm]", f"{rp*1e15:.5f}"), ("Lambda [1/fm]", f"{Lam*1e-15:.5f}"),
    ("rZ/rE, equal exponentials", f"{kzE:.6f}"), ("model rZ [fm]", f"{rZ*1e15:.4f}"),
    ("-2 rZ/a", f"{dZ:.4e}"), ("-2 rZ/a0", f"{-2*rZ/a0:.4e}"),
    ("shift, Schroedinger solution", f"{dS:.4e}"),
    ("shift, Dirac solution over Breit factor", f"{dD:.4e}"),
    ("Zemach shift [kHz]", f"{dZ*nu*1e3:.2f}"),
    ("nu (1 - 2 rZ/a) [MHz]", f"{nu*(1+dZ):.4f}"),
    ("|V(0)| [MeV]", f"{V0:.3f}"), ("m_e c^2 [MeV]", f"{mc2:.3f}"),
    ("Breit factor - 1", f"{breit-1:.3e}"), ("scale alpha^2", f"{al*al:.2e}"),
    ("scale alpha m_e/m_p", f"{al*sc.m_e/sc.m_p:.2e}")]:
    print(f"{lab}: {v}")
print("all good")
```

Running it gives:

```
delta weight in d_z d_z(1/r), units of 4pi: -0.33333333
ball integral of B, current loop, units mu0*m: 0.66666667
ball integral, two-pole dipole, same units: -0.33333333
model (exp rhoE, Gauss rhoM, rM=1.5 rE): rZ/rE = 1.652028, <r>_M/rE = 1.381977
rE/a = 8.0e-03: shift = -2.647301e-02, -2rZ/a = -2.643245e-02, quotient = 1.00153
rE/a = 2.0e-03: shift = -6.618665e-03, -2rZ/a = -6.608113e-03, quotient = 1.00160
rE/a = 5.0e-04: shift = -1.653161e-03, -2rZ/a = -1.652028e-03, quotient = 1.00069
coefficient of (rE/a)^2 ln(rE/a), numerical: 1.366
mu0 [N/A^2]: 1.25663706e-06
h [J s]: 6.62607015e-34
muB [J/T]: 9.27401007e-24
muN [J/T]: 5.05078374e-27
g_e: 2.00231930
g_p: 5.58569469
alpha: 7.29735256e-03
m_e/m_p: 5.44617021e-04
m_r/m_e: 0.99945568
(m_r/m_e)^3: 0.99836793
c R_inf [Hz]: 3.28984196e+15
a0 [m]: 5.29177211e-11
a [m]: 5.29465409e-11
|psi(0)|^2 [m^-3]: 2.1445558e+30
contact field (2mu0/3)(g_p muN/2)|psi(0)|^2 [T]: 0.025343
level F=0 [MHz]: -1065.3641
level F=1 [MHz]: 355.1214
splitting dE [J]: 9.412236e-25
splitting nu [MHz]: 1420.4855
splitting [micro-eV]: 5.87466
wavelength [cm]: 21.1049
nu/(1420 MHz) - 1: 3.42e-04
nu with g_e = 2 [MHz]: 1418.8401
  relative change: -1.158e-03
nu with a = a0 [MHz]: 1422.8076
  relative change: 1.635e-03
proton rms charge radius [fm]: 0.84075
Lambda [1/fm]: 4.12025
rZ/rE, equal exponentials: 1.262954
model rZ [fm]: 1.0618
-2 rZ/a: -4.0109e-05
-2 rZ/a0: -4.0131e-05
shift, Schroedinger solution: -4.0110e-05
shift, Dirac solution over Breit factor: -4.0133e-05
Zemach shift [kHz]: -56.97
nu (1 - 2 rZ/a) [MHz]: 1420.4285
|V(0)| [MeV]: 2.967
m_e c^2 [MeV]: 0.511
Breit factor - 1: 7.988e-05
scale alpha^2: 5.33e-05
scale alpha m_e/m_p: 3.97e-06
all good
```
